# Ion-matrix sheath radius around a negatively biased cylinder: test program

```python
"""
Ion-matrix sheath around a long cylinder of radius a held at -V.
Uniform singly charged ions of density n fill a < r < R, without electrons.
Result under test:
  V = e n/(2 eps0) * [R^2 ln(R/a) - (R^2-a^2)/2]
  R = a exp((1 + W0((v-1)/exp(1)))/2),  v = 4 eps0 V/(e n a^2)
W0 is the principal Lambert function. SI units are used internally.
The program also sizes electron temperature, ion motion and other effects
that the ion-matrix model leaves out.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

mp.mp.dps = 30
E = const.e
EPS0 = const.epsilon_0


def radius_ratio(v):
    """R/a from the closed formula."""
    z = (mp.mpf(v) - 1) / mp.e
    return float(mp.exp((1 + mp.re(mp.lambertw(z))) / 2))


def sheath_radius(a, voltage, density):
    return a * radius_ratio(4 * EPS0 * voltage / (E * density * a**2))


def matrix_voltage(a, radius, density):
    bracket = radius**2 * np.log(radius / a) - (radius**2 - a**2) / 2
    return E * density / (2 * EPS0) * bracket


# Poisson's equation integrated inward, in units a = 1 and e n/eps0 = 1.
# State: potential and r times its derivative, both zero at the edge.
for ratio in (1.05, 1.5, 3.0, 8.0, 30.0):
    solution = solve_ivp(lambda r, y: [y[1] / r, -r], (ratio, 1.0),
                         [0.0, 0.0], method="DOP853",
                         rtol=1e-11, atol=1e-13)
    assert solution.success
    drop = -solution.y[0, -1]
    slope = solution.y[1, -1]
    formula = (ratio**2 * np.log(ratio) - (ratio**2 - 1) / 2) / 2
    shells = quad(lambda r: r * np.log(r), 1, ratio, epsabs=1e-13)[0]
    assert abs(drop / formula - 1) < 1e-7
    assert abs(drop / shells - 1) < 1e-7
    assert abs(slope / ((ratio**2 - 1) / 2) - 1) < 1e-8
    assert abs(radius_ratio(4 * drop) / ratio - 1) < 1e-7
    assert ratio - 1 < np.sqrt(2 * drop)  # thinner than planar sheath

# Branch choice: for v = 0.5 there is one root on each side of x = 1.
def reduced(x):
    return x * np.log(x) - x + 0.5


outer_root = brentq(reduced, 1, 10, xtol=1e-13)
inner_root = brentq(reduced, 1e-9, 1, xtol=1e-13)
other_branch = float(mp.exp(1 + mp.re(mp.lambertw(-0.5 / mp.e, -1))))
assert abs(radius_ratio(0.5)**2 - outer_root) < 1e-10
assert abs(other_branch - inner_root) < 1e-10
special_root = brentq(lambda x: x * np.log(x) - x, 1, 10)
assert abs(radius_ratio(1.0) - np.sqrt(special_root)) < 1e-10

# The planar expansion must leave a third-order remainder.
remainders = []
for sigma in (0.04, 0.02):
    width_ratio = (radius_ratio(2 * sigma**2) - 1) / sigma
    remainders.append(width_ratio - (1 - sigma / 6 + sigma**2 / 9))
remainder_factor = remainders[0] / remainders[1]
assert abs(remainder_factor - 8) < 0.5

# Example inputs: rough plasma-immersion implantation conditions.
a = 5e-3
voltage = 20e3
density = 1e15
electron_ev = 2.0
ion_mass = 28 * const.atomic_mass
R = sheath_radius(a, voltage, density)
v = 4 * EPS0 * voltage / (E * density * a**2)
planar = np.sqrt(2 * EPS0 * voltage / (E * density))
R_root = brentq(lambda r: matrix_voltage(a, r, density) - voltage,
                a, a + planar, xtol=1e-14)
assert abs(R / R_root - 1) < 1e-9

# The same problem evaluated in atomic units.
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
a_au = a / bohr
v_au = (voltage / hartree_ev) / (np.pi * density * bohr**3 * a_au**2)
R_au = a_au * radius_ratio(v_au)
assert abs(R_au * bohr / R - 1) < 1e-7

surface_field = E * density / (2 * EPS0) * (R**2 / a - a)
sensitivity = EPS0 / (E * density * R * np.log(R / a))
finite_slope = (sheath_radius(a, voltage + 10, density)
                - sheath_radius(a, voltage - 10, density)) / 20
assert abs(finite_slope / sensitivity - 1) < 1e-5
stored_dose = density * (R**2 - a**2) / (2 * a)

# Finite electron temperature: nonlinear Poisson-Boltzmann solution.
debye = np.sqrt(EPS0 * electron_ev / (E * density))


def thermal_edge(points):
    r = np.linspace(a, R + 25 * debye, points)
    h = r[1] - r[0]
    link = 1 / np.log(r[1:] / r[:-1])
    cell = r[1:-1] * h
    psi = np.zeros(points)
    inside = r < R
    psi[inside] = -E * density / (2 * EPS0 * electron_ev) * (
        R**2 * np.log(R / r[inside]) - (R**2 - r[inside]**2) / 2)
    psi[0] = -voltage / electron_ev
    converged = False
    for _ in range(100):
        electrons = np.exp(psi[1:-1])
        flux = link * np.diff(psi)
        residual = np.diff(flux) + cell * (1 - electrons) / debye**2
        bands = np.zeros((3, points - 2))
        bands[0, 1:] = link[1:-1]
        bands[1] = -link[1:] - link[:-1] - cell * electrons / debye**2
        bands[2, :-1] = link[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-4:
            converged = True
            break
    assert converged
    charge = np.sum(cell * (1 - np.exp(psi[1:-1])))
    charge += ((a + h / 2)**2 - a**2) / 2
    equivalent = np.sqrt(a**2 + 2 * charge)
    low, high = np.interp(np.log([0.1, 0.9]), psi, r)
    return equivalent, low, high


R_coarse = thermal_edge(3001)[0]
R_thermal, edge_low, edge_high = thermal_edge(6001)
thermal_voltage = voltage - matrix_voltage(a, R_thermal, density)
assert abs(thermal_voltage / electron_ev - 1) < 0.05
assert edge_low < R < edge_high
assert abs(R_thermal - R_coarse) < 1e-7


# Moving cylindrical ion shells with a sharp electron edge.
def shell_state(radii, charges, applied):
    """Number of uncovered shells and inward field on each shell."""
    order = np.argsort(radii, kind="stable")
    q = charges[order]
    drops = q * np.log(radii[order] / a) / (2 * np.pi * EPS0)
    total_drop = np.cumsum(drops)
    k = np.searchsorted(total_drop, applied)
    assert k < len(radii)
    part = (applied - total_drop[k] + drops[k]) / drops[k]
    total_charge = np.cumsum(q)
    edge_charge = total_charge[k] - q[k] + part * q[k]
    outside = np.zeros(len(radii))
    outside[:k] = edge_charge - total_charge[:k] + q[:k] / 2
    outside[k] = part**2 * q[k] / 2
    field = np.zeros(len(radii))
    field[order] = outside / (2 * np.pi * EPS0 * radii[order])
    return k + part, field


def make_shells(count):
    width = (4 * R - a) / count
    radii = a + (np.arange(count) + 0.5) * width
    charges = E * density * 2 * np.pi * radii * width
    return width, radii, charges


width, radii, charges = make_shells(4000)
number, field = shell_state(radii, charges, voltage)
assert abs((a + number * width) / R - 1) < 1e-4
sample = radii < 0.9 * R
field_formula = E * density / (2 * EPS0) * (R**2 / radii - radii)
assert np.max(np.abs(field[sample] / field_formula[sample] - 1)) < 1e-3


def edge_after_rise(rise, count, steps):
    """Sheath edge at the end of a linear voltage rise."""
    width, radii, charges = make_shells(count)
    speed = np.zeros(count)
    dt = rise / steps
    for step in range(steps):
        applied = voltage * (step + 0.5) / steps
        field = shell_state(radii, charges, applied)[1]
        speed -= E / ion_mass * field * dt
        radii += speed * dt
        absorbed = radii <= a
        radii[absorbed] = a
        speed[absorbed] = 0
    return a + shell_state(radii, charges, voltage)[0] * width


fast_coarse = edge_after_rise(1e-7, 2000, 500)
fast_edge = edge_after_rise(1e-7, 4000, 1000)
slow_coarse = edge_after_rise(1e-6, 2000, 1000)
slow_edge = edge_after_rise(1e-6, 4000, 2000)
assert R < fast_edge < slow_edge
assert abs(fast_edge - fast_coarse) < 0.01 * fast_edge
assert abs(slow_edge - slow_coarse) < 0.01 * slow_edge

# Other neglected effects; cross section and yield are rough assumptions.
electron_time = np.sqrt(EPS0 * const.m_e / (density * E**2))
ion_time = np.sqrt(EPS0 * ion_mass / (density * E**2))
pressure_torr = 5e-4
gas_temperature = 300.0
cross_section = 3e-19
gas_density = pressure_torr * const.torr / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section)
electron_yield = 4.0
secondary_fraction = electron_yield * np.sqrt(const.m_e / ion_mass)
inflow = np.sqrt(E * electron_ev / ion_mass) * 1e-6
rod_length = 0.3
end_fraction = 2 * (R - a) / rod_length

print(f"Rod radius a: {a*1e3:.1f} mm")
print(f"Bias magnitude V: {voltage/1e3:.1f} kV")
print(f"Ion density n: {density/1e6:.1e} cm^-3")
print(f"Electron temperature: {electron_ev:.1f} eV")
print(f"Ion mass: {ion_mass/const.atomic_mass:.0f} u")
print(f"Reduced voltage v: {v:.3f} (no unit)")
print(f"Lambert argument: {(v-1)/np.e:.4f} (no unit)")
print(f"Lambert value W0: {2*np.log(R/a)-1:.5f} (no unit)")
print(f"Radius ratio R/a: {R/a:.4f} (no unit)")
print(f"Ion-matrix radius R: {R*1e3:.3f} mm")
print(f"Same radius R: {R_au:.5e} bohr")
print(f"Sheath width R-a: {(R-a)*1e3:.3f} mm")
print(f"Planar width s0: {planar*1e3:.3f} mm")
print(f"Planar excess in width: {(planar/(R-a)-1)*100:.1f} %")
print(f"Surface field: {surface_field/1e5:.2f} kV/cm")
print(f"Sensitivity dR/dV: {sensitivity*1e6:.4f} mm/kV")
print(f"Stored ion dose: {stored_dose/1e4:.3e} cm^-2")
print(f"Planar remainder factor: {remainder_factor:.3f} (no unit)")
print(f"Debye length: {debye*1e3:.3f} mm")
print(f"Electron edge, 10-90%: {(edge_high-edge_low)*1e3:.3f} mm")
print(f"Thermal radius shift: {(R_thermal-R)*1e6:.3f} um")
print(f"Thermal mesh shift: {(R_thermal-R_coarse)*1e6:.5f} um")
print(f"Thermal voltage offset: {thermal_voltage:.4f} V")
print(f"Electron time 1/omega_pe: {electron_time*1e9:.3f} ns")
print(f"Ion time 1/omega_pi: {ion_time*1e9:.1f} ns")
print(f"Edge after 0.1 us rise: {fast_edge*1e3:.2f} mm")
print(f"Excess over R, 0.1 us: {(fast_edge/R-1)*100:.1f} %")
print(f"Numerical shift, 0.1 us: {(fast_edge-fast_coarse)*1e3:.4f} mm")
print(f"Edge after 1 us rise: {slow_edge*1e3:.2f} mm")
print(f"Excess over R, 1 us: {(slow_edge/R-1)*100:.1f} %")
print(f"Numerical shift, 1 us: {(slow_edge-slow_coarse)*1e3:.4f} mm")
print(f"Gas pressure: {pressure_torr*1e3:.2f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Assumed cross section: {cross_section*1e4:.1e} cm^2")
print(f"Ion mean free path: {free_path*1e3:.0f} mm")
print(f"Sheath width/free path: {(R-a)/free_path:.3f} (no unit)")
print(f"Pressure times gap: {pressure_torr*(R-a)*100:.2e} Torr cm")
print(f"Assumed electron yield: {electron_yield:.0f} per ion")
print(f"Mid-drop electron/ion density: {secondary_fraction*100:.2f} %")
print(f"Bohm inflow in 1 us: {inflow*1e3:.2f} mm")
print(f"Assumed rod length: {rod_length*1e3:.0f} mm")
print(f"Two end zones/rod length: {end_fraction*100:.1f} %")
print("all tests passed")
```

Running it gives:

```
Rod radius a: 5.0 mm
Bias magnitude V: 20.0 kV
Ion density n: 1.0e+09 cm^-3
Electron temperature: 2.0 eV
Ion mass: 28 u
Reduced voltage v: 176.843 (no unit)
Lambert argument: 64.6891 (no unit)
Lambert value W0: 3.05335 (no unit)
Radius ratio R/a: 7.5888 (no unit)
Ion-matrix radius R: 37.944 mm
Same radius R: 7.17040e+08 bohr
Sheath width R-a: 32.944 mm
Planar width s0: 47.016 mm
Planar excess in width: 42.7 %
Surface field: 25.60 kV/cm
Sensitivity dR/dV: 0.7186 mm/kV
Stored ion dose: 1.415e+10 cm^-2
Planar remainder factor: 7.851 (no unit)
Debye length: 0.332 mm
Electron edge, 10-90%: 1.140 mm
Thermal radius shift: -1.427 um
Thermal mesh shift: -0.00023 um
Thermal voltage offset: 1.9863 V
Electron time 1/omega_pe: 0.561 ns
Ion time 1/omega_pi: 126.6 ns
Edge after 0.1 us rise: 39.03 mm
Excess over R, 0.1 us: 2.9 %
Numerical shift, 0.1 us: -0.0013 mm
Edge after 1 us rise: 50.58 mm
Excess over R, 1 us: 33.3 %
Numerical shift, 1 us: -0.0047 mm
Gas pressure: 0.50 mTorr
Gas temperature: 300 K
Assumed cross section: 3.0e-15 cm^2
Ion mean free path: 207 mm
Sheath width/free path: 0.159 (no unit)
Pressure times gap: 1.65e-03 Torr cm
Assumed electron yield: 4 per ion
Mid-drop electron/ion density: 1.77 %
Bohm inflow in 1 us: 2.63 mm
Assumed rod length: 300 mm
Two end zones/rod length: 22.0 %
all tests passed
```
